# Snap-in gap of a soft cantilever tip near a plane: a program that tests the result

```python
"""Snap-in of a spring-held spherical tip towards a plane.
Result under test: the stable position is lost at the gap
    z_s = (A R / (3 k))**(1/3),  with the unbent-lever gap h_s = 1.5 z_s.
A: Hamaker constant, R: tip radius, k: lever stiffness, z: actual gap,
h: gap if the lever were unbent, c = A R / (6 k).
Lengths are in nm unless a name says otherwise; stiffness is in N/m.
The program also sizes effects absent from this static model."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq

k = 0.10
R = 10.0
A = 1.0e-19
A_nm = A * 1e18            # J expressed in (N/m) nm^2
c = A_nm * R / (6 * k)     # nm^3
z_s = (A_nm * R / (3 * k)) ** (1 / 3)
h_s = 1.5 * z_s


# Pair sum: one atom above a half-space, unit pair constant and density
def atom_energy(height):
    value, _ = dblquad(lambda r, x: -2 * np.pi * r / (r * r + x * x) ** 3,
                       height, np.inf, 0, np.inf)
    return value


assert abs(atom_energy(1.0) / (-np.pi / 6) - 1) < 1e-5
step = 0.02
atom_force = (atom_energy(1 + step) - atom_energy(1 - step)) / (2 * step)
# finite-difference error is of order ten times step squared over three
assert abs(atom_force / (np.pi / 2) - 1) < 5e-3


# Sphere: slice integration against closed forms
def sliced_force(z, radius):
    return quad(lambda s: A_nm * (2 * radius * s - s * s)
                / (2 * (z + s) ** 4), 0, 2 * radius,
                points=[z, 5 * z], limit=200)[0]


def full_force(z):
    return 2 * A_nm * R**3 / (3 * z**2 * (z + 2 * R) ** 2)


def full_gradient(z):
    return 8 * A_nm * R**3 * (z + R) / (3 * z**3 * (z + 2 * R) ** 3)


for z in (0.8, 1.5, 3.0):
    assert abs(sliced_force(z, R) / full_force(z) - 1) < 1e-7
    d = 1e-3 * z
    slope = (sliced_force(z - d, R) - sliced_force(z + d, R)) / (2 * d)
    assert abs(slope / full_gradient(z) - 1) < 1e-4
# near-contact law: remaining relative error is about z/R
assert abs(sliced_force(0.01, R) / (A_nm * R / (6 * 0.01**2)) - 1) < 2e-3


# Critical point found by following the roots of the force balance
def balance_roots(h):
    return np.roots([1.0, -h, 0.0, c])


def has_equilibrium(h):
    roots = balance_roots(h)
    return bool(np.any((np.abs(roots.imag) < 1e-12) & (roots.real > 0)))


low, high = 1.0, 5.0
assert not has_equilibrium(low) and has_equilibrium(high)
for _ in range(60):
    middle = (low + high) / 2
    if has_equilibrium(middle):
        high = middle
    else:
        low = middle
merged_gap = np.mean(np.sort(balance_roots(high).real)[-2:])
assert abs(high / h_s - 1) < 1e-6
assert abs(merged_gap / z_s - 1) < 1e-5


# Damped motion just above and just below the critical holder position
def final_gap(h):
    def touch(t, y):
        return y[0] - 0.3
    touch.terminal = True
    run = solve_ivp(lambda t, y: [(h - y[0]) - c / y[0] ** 2],
                    (0, 300), [h], events=touch, rtol=1e-8, atol=1e-10,
                    method="LSODA")
    return run.y[0, -1]


assert final_gap(1.02 * h_s) > z_s
assert final_gap(0.98 * h_s) < 0.31


def stable_and_top(h):
    ordered = np.sort(balance_roots(h).real)
    return ordered[-1], ordered[-2]


# Finite sphere
z_sphere = brentq(lambda z: full_gradient(z) - k, 0.5, 4)

# Retardation: Lifshitz pressure between half-spaces at zero temperature
hbar_c = sc.hbar * sc.c / sc.e * 1e9       # eV nm
index_squared, oscillator_eV = 2.1, 13.0   # rough SiO2 model
lag_x, lag_w = np.polynomial.laguerre.laggauss(60)
leg_x, leg_w = np.polynomial.legendre.leggauss(160)
unit_t, unit_w = (leg_x + 1) / 2, leg_w / 2


def silica(energy):
    return 1 + (index_squared - 1) / (1 + (energy / oscillator_eV) ** 2)


def lifshitz_pressure(z, permittivity, scale, light):
    energy = (scale * unit_t / (1 - unit_t))[:, None]
    weight = scale * unit_w / (1 - unit_t) ** 2
    eps = permittivity(energy)
    kappa = energy / light + lag_x[None, :] / (2 * z)
    inside = np.sqrt(kappa**2 + (eps - 1) * (energy / light) ** 2)
    r_te = (kappa - inside) / (kappa + inside)
    r_tm = (eps * kappa - inside) / (eps * kappa + inside)
    total = 0
    for r in (r_te, r_tm):
        total = total + r**2 / (1 - r**2 * np.exp(-2 * kappa * z))
    total = total * kappa**2 * np.exp(-2 * energy * z / light)
    return weight @ (total @ lag_w) / (2 * z) / (2 * np.pi**2)


def hamaker_integrand(energy):
    delta2 = ((silica(energy) - 1) / (silica(energy) + 1)) ** 2
    return sum(delta2**n / n**3 for n in range(1, 30))


A_silica_eV = 3 / (4 * np.pi) * quad(hamaker_integrand, 0, np.inf)[0]
slow = lifshitz_pressure(1.5, silica, oscillator_eV, hbar_c * 1e6)
assert abs(slow * 6 * np.pi * 1.5**3 / A_silica_eV - 1) < 1e-3
metal = lifshitz_pressure(1.5, lambda e: 1e10 + 0 * e, hbar_c / 1.5, hbar_c)
assert abs(metal / (np.pi**2 * hbar_c / (240 * 1.5**4)) - 1) < 2e-3


def retardation_factor(z):
    p = lifshitz_pressure(z, silica, oscillator_eV, hbar_c)
    return p * 6 * np.pi * z**3 / A_silica_eV


z_retarded = brentq(lambda z: retardation_factor(z) * A_nm * R / (3 * z**3)
                    - k, 0.5, 4)
A_silica = A_silica_eV * sc.e
z_silica = z_s * (A_silica / A) ** (1 / 3)

# Contact potential difference between conducting tip and plane
voltage = 0.3


def electric_gradient(z):
    return np.pi * sc.epsilon_0 * R * 1e-9 * voltage**2 / (z * 1e-9) ** 2


def capacitance(z):
    alpha = np.arccosh(1 + z / R)
    n = np.arange(1, int(50 / alpha) + 1)
    return (4 * np.pi * sc.epsilon_0 * R * 1e-9 * np.sinh(alpha)
            * np.sum(1 / np.sinh(n * alpha)))


# the near-contact law has a relative error of order z/R
for z, tolerance in ((0.05, 0.01), (z_s, 0.15)):
    d = 0.01 * z
    curvature = (capacitance(z + d) - 2 * capacitance(z)
                 + capacitance(z - d)) / (d * 1e-9) ** 2
    assert abs(0.5 * voltage**2 * curvature / electric_gradient(z) - 1) \
        < tolerance
z_voltage = brentq(lambda z: A_nm * R / (3 * z**3) + electric_gradient(z)
                   - k, 0.5, 6)

# Water bridge width from the Kelvin radius, rough water properties
temperature, humidity = 300.0, 0.5
surface_tension, molar_volume = 0.072, 18e-6
kelvin_radius = (surface_tension * molar_volume * 1e9
                 / (sc.R * temperature * np.log(1 / humidity)))

# Thermal escape
kT = sc.k * temperature
frequency, dwell = 1.0e4, 1.0


def energy_kT(z, h):
    return k * 1e-18 * ((h - z) ** 2 / 2 - c / z) / kT


def barrier_kT(h):
    well, top = stable_and_top(h)
    return energy_kT(top, h) - energy_kT(well, h)


excess = 1e-3 * h_s
cubic_barrier = (4 / 3 * k * 1e-18 * excess
                 * np.sqrt(2 * z_s * excess / 3) / kT)
assert abs(barrier_kT(h_s + excess) / cubic_barrier - 1) < 0.02
needed = np.log(frequency * dwell)
h_thermal = brentq(lambda h: barrier_kT(h) - needed, 1.0001 * h_s, 2 * h_s)
z_thermal, z_top = stable_and_top(h_thermal)

# Mean escape time by quadrature, overdamped, relaxation rate 2 pi frequency
grid = np.linspace(0.5, h_thermal + 2.0, 40001)
u = energy_kT(grid, h_thermal) - energy_kT(z_thermal, h_thermal)
inner = -cumulative_trapezoid(np.exp(-u[::-1]), grid[::-1], initial=0)[::-1]
diffusion = kT * 2 * np.pi * frequency / k * 1e18     # nm^2/s
part = grid <= z_thermal
escape_time = np.trapezoid(np.exp(u[part]) * inner[part], grid[part]) \
    / diffusion if hasattr(np, "trapezoid") else \
    np.trapz(np.exp(u[part]) * inner[part], grid[part]) / diffusion
# the simple criterion omits a prefactor of order one
assert 0.3 < escape_time / dwell < 4

contact_gap = 0.3
k_no_snap = A_nm * R / (3 * contact_gap**3)

print(f"Lever stiffness k = {k:.2f} N/m")
print(f"Tip radius R = {R:.0f} nm")
print(f"Hamaker constant A = {A:.1e} J")
print(f"c = AR/(6k) = {c:.4f} nm^3")
print(f"z_s cubed = AR/(3k) = {2 * c:.4f} nm^3")
print(f"Critical gap z_s, formula = {z_s:.3f} nm")
print(f"Critical gap, merging roots = {merged_gap:.3f} nm")
print(f"Unbent-lever gap h_s, formula = {h_s:.3f} nm")
print(f"Unbent-lever gap, root search = {high:.3f} nm")
print(f"Lever bending at snap = {h_s - z_s:.3f} nm")
print(f"Attraction at snap = {A_nm * R / (6 * z_s**2) * 1e3:.1f} pN")
for h in (4.0, 3.0, 2.5, 2.3):
    well, top = stable_and_top(h)
    print(f"h = {h:.1f} nm: stable gap {well:.3f} nm, unstable {top:.3f} nm")
print(f"Damped run, h = 1.02 h_s: final gap {final_gap(1.02*h_s):.3f} nm")
print(f"Damped run, h = 0.98 h_s: stopped at {final_gap(0.98*h_s):.3f} nm")
print(f"Gap factor when A doubles = {2 ** (1 / 3):.3f}")
print(f"Rough contact gap = {contact_gap:.1f} nm")
print(f"Stiffness avoiding snap to that gap = {k_no_snap:.1f} N/m")
print(f"Full-sphere force / near-contact force at z_s = "
      f"{full_force(z_s) / (A_nm * R / (6 * z_s**2)):.3f}")
print(f"Critical gap, full sphere = {z_sphere:.3f} nm")
print(f"SiO2 model: index squared = {index_squared:.1f}")
print(f"SiO2 model: oscillator energy = {oscillator_eV:.1f} eV")
print(f"SiO2 model: Hamaker constant = {A_silica:.2e} J")
print(f"Critical gap with that constant = {z_silica:.3f} nm")
print(f"Retardation factor of gradient at z_s = "
      f"{retardation_factor(z_s):.3f}")
print(f"Critical gap, retarded, round A = {z_retarded:.3f} nm")
print(f"Contact potential difference = {voltage:.1f} V")
print(f"Electric gradient at z_s = {electric_gradient(z_s):.4f} N/m")
print(f"Critical gap with this voltage = {z_voltage:.3f} nm")
print(f"Water surface tension, rough = {surface_tension:.3f} N/m")
print(f"Water molar volume, rough = {molar_volume * 1e6:.0f} cm^3/mol")
print(f"Relative humidity = {humidity * 100:.0f} %")
print(f"Kelvin radius = {kelvin_radius:.2f} nm")
print(f"Water bridge width, two radii = {2 * kelvin_radius:.2f} nm")
print(f"Temperature = {temperature:.0f} K")
print(f"Free-lever thermal rms motion = {np.sqrt(kT / k) * 1e9:.3f} nm")
print(f"Attempt frequency, rough = {frequency / 1e3:.0f} kHz")
print(f"Dwell time = {dwell:.1f} s")
print(f"Barrier at thermal jump = {needed:.2f} k_B T")
print(f"Unbent-lever gap at thermal jump = {h_thermal:.3f} nm")
print(f"Stable gap before thermal jump = {z_thermal:.3f} nm")
print(f"Gap at barrier top = {z_top:.3f} nm")
print(f"Overdamped mean escape time there = {escape_time:.2f} s")
print("all good")
```

Running it gives:

```
Lever stiffness k = 0.10 N/m
Tip radius R = 10 nm
Hamaker constant A = 1.0e-19 J
c = AR/(6k) = 1.6667 nm^3
z_s cubed = AR/(3k) = 3.3333 nm^3
Critical gap z_s, formula = 1.494 nm
Critical gap, merging roots = 1.494 nm
Unbent-lever gap h_s, formula = 2.241 nm
Unbent-lever gap, root search = 2.241 nm
Lever bending at snap = 0.747 nm
Attraction at snap = 74.7 pN
h = 4.0 nm: stable gap 3.890 nm, unstable 0.712 nm
h = 3.0 nm: stable gap 2.785 nm, unstable 0.888 nm
h = 2.5 nm: stable gap 2.134 nm, unstable 1.085 nm
h = 2.3 nm: stable gap 1.765 nm, unstable 1.275 nm
Damped run, h = 1.02 h_s: final gap 1.726 nm
Damped run, h = 0.98 h_s: stopped at 0.300 nm
Gap factor when A doubles = 1.260
Rough contact gap = 0.3 nm
Stiffness avoiding snap to that gap = 12.3 N/m
Full-sphere force / near-contact force at z_s = 0.866
Critical gap, full sphere = 1.457 nm
SiO2 model: index squared = 2.1
SiO2 model: oscillator energy = 13.0 eV
SiO2 model: Hamaker constant = 6.18e-20 J
Critical gap with that constant = 1.273 nm
Retardation factor of gradient at z_s = 0.982
Critical gap, retarded, round A = 1.485 nm
Contact potential difference = 0.3 V
Electric gradient at z_s = 0.0112 N/m
Critical gap with this voltage = 1.550 nm
Water surface tension, rough = 0.072 N/m
Water molar volume, rough = 18 cm^3/mol
Relative humidity = 50 %
Kelvin radius = 0.75 nm
Water bridge width, two radii = 1.50 nm
Temperature = 300 K
Free-lever thermal rms motion = 0.204 nm
Attempt frequency, rough = 10 kHz
Dwell time = 1.0 s
Barrier at thermal jump = 9.21 k_B T
Unbent-lever gap at thermal jump = 2.667 nm
Stable gap before thermal jump = 2.370 nm
Gap at barrier top = 1.000 nm
Overdamped mean escape time there = 0.79 s
all good
```
